**Return of a tilted macrospin under a linear current ramp**

The program tests the statement that a small initial angle θ0 of a noiseless, axially symmetric perpendicular macrospin is regained when a current rising linearly from zero reaches twice the static threshold I_c = 4αE/η (atomic units). Here α is the Gilbert damping, E the barrier energy, η the spin-torque efficiency, and κ the zero-current decay rate of the angle times the time to threshold. It finds the threshold from eigenvalues of the numerically linearized vector equation and asserts agreement with the formula. With a field-like torque β times the damping-like one, it asserts agreement with the formula multiplied by 1/(1 − αβ). It integrates the implicit Gilbert equation and asserts a return at 2 for two ramp rates and a strong field-like torque, at 3 for a quadratic ramp, and between 2cosθ0 and 2 at finite angle. It also asserts the leading finite-angle shift, the effect of a heating-induced anisotropy loss on the noiseless return, and the small-angle thermal mean-square angle against a covariance equation. For a 30 nm cell with rough CoFeB/MgO parameters the output gives a threshold of 36.5 µA and a noiseless return at 1.996 times this value from 10 degrees. With thermal noise, in the small-angle approximation and with the layer held at the stated temperature, the rms angle returns at 0.66 times the threshold at 300 K and at 1.79 times at 4 K. Joule heating of the cell, which is left out of these two values, would lower the 4 K one noticeably.

## Verification by program

```python
# RESULT UNDER TEST
# A noiseless, axially symmetric perpendicular macrospin with a small initial
# angle theta0, driven by a current rising linearly from zero, regains theta0
# when the current is twice the static (dc) instability threshold.
# At finite angle the return ratio lies between 2*cos(theta0) and 2.
# Symbols: s = time / (time at which the threshold is reached),
# kappa = (zero-current decay rate of the angle) * (time to threshold),
# barrier = anisotropy energy, eta = spin-torque efficiency,
# delta = barrier / (Boltzmann constant * temperature).
# Device parameters are rough typical values for a CoFeB/MgO memory cell.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq
from scipy.special import dawsn, erf

# ---------------- device parameters (SI) ----------------
diameter, thickness = 30e-9, 1.5e-9
magnetization = 1.0e6            # A/m
b_aniso = 0.5                    # effective anisotropy field, T
alpha = 0.01
polarization = 0.6
time_to_threshold = 5e-9
angle_start = np.radians(10.0)
temperature = 300.0
resistance_area = 5e-12          # ohm m^2
barrier_thickness = 1.0e-9
breakdown_field = 1.0e9          # V/m, rough
stray_field = 5e-3               # in-plane, T
exchange = 15e-12                # J/m
lead_length, lead_conductivity = 20e-9, 20.0   # m, W/(m K)
softening_per_kelvin = 0.002     # relative anisotropy loss per K

hbar, e_charge, k_b = const.hbar, const.e, const.k
gamma = 2 * const.physical_constants['Bohr magneton'][0] / hbar
area = np.pi * diameter**2 / 4
moment = magnetization * area * thickness
spin = moment / gamma            # angular momentum, J s
barrier = moment * b_aniso / 2
omega = gamma * b_aniso
eta = polarization / (1 + polarization**2)   # parallel starting state

# LEVI maps m to the matrix of the cross product m x (.)
LEVI = np.zeros((3, 3, 3))
for k, i, j in [(1, 0, 2), (2, 1, 0), (0, 2, 1)]:
    LEVI[k, i, j] = 1.0
    LEVI[k, j, i] = -1.0
LEVI = LEVI.reshape(3, 9)
UNIT = np.eye(3)


def velocity(m, current, damping, field_like=0.0, asymmetry=0.0,
             softening=0.0, field=0.0):
    """dm/dt from the implicit Gilbert equation, for a batch of spins."""
    cross = (m @ LEVI).reshape(-1, 3, 3)
    efficiency = eta * (1 + asymmetry) / (1 + asymmetry * m[:, 2])
    rate = hbar / (2 * e_charge) * efficiency * current / spin
    b = np.zeros_like(m) + field
    b[:, 2] += b_aniso * (1 - softening) * m[:, 2]
    m_x_z = cross[:, :, 2]
    torque = (-gamma * (cross @ b[..., None])[..., 0]
              - (field_like * rate)[:, None] * m_x_z
              + rate[:, None] * (cross @ m_x_z[..., None])[..., 0])
    matrix = UNIT - np.reshape(damping, (-1, 1, 1)) * cross
    return np.linalg.solve(matrix, torque[..., None])[..., 0]


def linear_matrix(current, damping, field_like=0.0):
    """Numerical Jacobian of the transverse motion about the easy axis."""
    h = 1e-4
    up = np.sqrt(1 - h * h)
    m = np.array([[h, 0, up], [-h, 0, up], [0, h, up], [0, -h, up]])
    v = velocity(m, current, damping, field_like)[:, :2]
    return np.column_stack([(v[0] - v[1]) / (2 * h), (v[2] - v[3]) / (2 * h)])


def static_threshold(damping, field_like=0.0):
    def growth(current):
        return np.linalg.eigvals(
            linear_matrix(current, damping, field_like)).real.max()
    return brentq(growth, 0.0, 5e-3, xtol=1e-15)


# ---------------- static threshold ----------------
i_c = static_threshold(alpha)
au_current = const.physical_constants['atomic unit of current'][0]
hartree = const.physical_constants['Hartree energy'][0]
i_c_formula_au = 4 * alpha * (barrier / hartree) / eta
assert abs(i_c / au_current / i_c_formula_au - 1) < 1e-5
i_c_strong = static_threshold(0.1, 2.0)
assert abs(i_c_strong / (10 * i_c) * (1 - 0.1 * 2.0) - 1) < 1e-5

decay_rate = alpha * omega / (1 + alpha**2)
kappa = decay_rate * time_to_threshold
assert abs(-np.linalg.eigvals(linear_matrix(0.0, alpha)).real.max()
           / decay_rate - 1) < 1e-5

# ---------------- self-heating estimate ----------------
resistance = resistance_area / area
heat_at_threshold = (i_c**2 * resistance * lead_length
                     / (2 * lead_conductivity * area))
soft = softening_per_kelvin * heat_at_threshold

# ---------------- current ramps, all integrated together ----------------
# columns: angle, azimuth, damping, field-like ratio, efficiency asymmetry,
#          softening, in-plane field, ramp power, ramp-time factor
cases = {
    'small':      (0.01, 0, alpha, 0, 0, 0, 0, 1, 1),
    'fast':       (0.01, 0, alpha, 0, 0, 0, 0, 1, 0.25),
    'field_like': (0.01, 0, 0.1, 2.0, 0, 0, 0, 1, 0.1),
    'quadratic':  (0.01, 0, alpha, 0, 0, 0, 0, 2, 1),
    'medium':     (0.10, 0, alpha, 0, 0, 0, 0, 1, 1),
    'example':    (angle_start, 0, alpha, 0, 0, 0, 0, 1, 1),
    'large':      (np.radians(40), 0, alpha, 0, 0, 0, 0, 1, 1),
    'heated':     (0.01, 0, alpha, 0, 0, soft, 0, 1, 1),
    'asymmetric': (angle_start, 0, alpha, 0, polarization**2, 0, 0, 1, 1),
}
for n in range(8):
    cases['stray%d' % n] = (angle_start, n * np.pi / 4, alpha, 0, 0, 0,
                            stray_field, 1, 1)
names = list(cases)
(theta0, phi0, damp, f_like, asym, heat, b_x, power,
 factor) = np.array([cases[n] for n in names], dtype=float).T
thresholds = np.where(f_like > 0, i_c_strong, i_c)
ramp_time = (factor * time_to_threshold)[:, None]
in_plane = np.column_stack([b_x, 0 * b_x, 0 * b_x])


def ramp_velocity(s, m):
    ratio = s**power
    return ramp_time * velocity(m, ratio * thresholds, damp, f_like, asym,
                                heat * ratio**2, in_plane)


ds = 1 / int(15 * omega * time_to_threshold)
steps = int(2.2 / ds)
s_grid = ds * np.arange(steps + 1)
m = np.column_stack([np.sin(theta0) * np.cos(phi0),
                     np.sin(theta0) * np.sin(phi0), np.cos(theta0)])
angles = np.empty((steps + 1, len(names)))
angles[0] = theta0
for n in range(steps):
    s = s_grid[n]
    k1 = ramp_velocity(s, m)
    k2 = ramp_velocity(s + ds / 2, m + ds / 2 * k1)
    k3 = ramp_velocity(s + ds / 2, m + ds / 2 * k2)
    k4 = ramp_velocity(s + ds, m + ds * k3)
    m = m + ds / 6 * (k1 + 2 * k2 + 2 * k3 + k4)
    angles[n + 1] = np.arctan2(np.hypot(m[:, 0], m[:, 1]), m[:, 2])

returns = {}
for c, name in enumerate(names):
    hit = np.flatnonzero((s_grid > 1) & (angles[:, c] >= theta0[c]))
    assert hit.size > 0, name
    j = hit[0]
    low, high = np.log(angles[j - 1, c]), np.log(angles[j, c])
    s_back = s_grid[j - 1] + ds * (np.log(theta0[c]) - low) / (high - low)
    returns[name] = s_back**power[c]
    if b_x[c] == 0:              # never back at theta0 before the return
        assert np.all(angles[1:j, c] < theta0[c]), name

# small-angle law, for different ramp rates and with a field-like torque
for name in ('small', 'fast', 'field_like'):
    assert abs(returns[name] - 2) < 3e-4, (name, returns[name])
assert abs(returns['quadratic'] - 3) < 5e-4
small = angles[:, names.index('small')]
assert abs(s_grid[small.argmin()] - 1) < 1e-3
assert abs(small.min() / 0.01 / np.exp(-kappa / 2) - 1) < 1e-3

# finite-angle bounds and leading correction


def angle_shift(theta):
    return theta**2 * dawsn(np.sqrt(kappa)) / np.sqrt(kappa)


for name in ('medium', 'example', 'large'):
    assert 2 * np.cos(cases[name][0]) < returns[name] < 2
# the neglected terms are smaller by a factor of order theta0 squared
assert abs((2 - returns['medium']) / angle_shift(0.1) - 1) < 0.05
assert abs((2 - returns['example']) / angle_shift(angle_start) - 1) < 0.10

# heating
heated_formula = (-0.5 + np.sqrt(0.25 + 4 * soft / 3)) / (2 * soft / 3)
assert abs(returns['heated'] - heated_formula) < 3e-4

# ---------------- thermal noise ----------------


def mean_square(s, temp):
    delta_t = barrier / (k_b * temp)
    root = np.sqrt(kappa)
    return np.exp(kappa * (s - 1)**2) * (
        angle_start**2 * np.exp(-kappa)
        + np.sqrt(np.pi * kappa) / delta_t * (erf(root) + erf(root * (s - 1))))


# covariance of the transverse components under the thermal field
jac0 = linear_matrix(0.0, alpha)
jac1 = linear_matrix(i_c, alpha)
pole = np.array([[0.0, 0.0, 1.0]])
response = np.column_stack([
    velocity(pole, 0.0, alpha, field=np.array([1.0, 0, 0]))[0, :2],
    velocity(pole, 0.0, alpha, field=np.array([0, 1.0, 0]))[0, :2]])
field_noise = 2 * alpha * k_b * temperature / (gamma * moment)
source = field_noise * response @ response.T


def covariance_rate(s, flat):
    cov = flat.reshape(2, 2)
    jac = jac0 + s * (jac1 - jac0)
    return time_to_threshold * (jac @ cov + cov @ jac.T + source).ravel()


s_check = 1.3
solution = solve_ivp(covariance_rate, (0, s_check),
                     [angle_start**2, 0, 0, 0], method='DOP853',
                     rtol=1e-8, atol=1e-11)
trace = solution.y[0, -1] + solution.y[3, -1]
# tolerance: finite-difference and solver error
assert abs(trace / mean_square(s_check, temperature) - 1) < 1e-3

delta = barrier / (k_b * temperature)


def boltzmann(theta):
    return np.sin(theta) * np.exp(-delta * np.sin(theta)**2)


mean_sq_eq = (quad(lambda x: x * x * boltzmann(x), 0, np.pi / 2)[0]
              / quad(boltzmann, 0, np.pi / 2)[0])
assert abs(mean_sq_eq * delta - 1) < 3 / delta   # next order in 1/delta


def thermal_return(temp):
    return brentq(lambda s: mean_square(s, temp) - angle_start**2, 0.05, 2.0)


return_300, return_4 = thermal_return(temperature), thermal_return(4.0)
assert return_300 < return_4 < 2

# quantum noise expressed as an equivalent temperature
zero_point_temp = hbar * omega / (2 * k_b)
shot_rate = 0.5 * (2 * i_c / e_charge) * (hbar / spin)**2
shot_temp = shot_rate / (4 * alpha * k_b / spin)

# ---------------- other limits of the model ----------------
voltage = 2 * i_c * resistance
field_in_barrier = voltage / barrier_thickness
k_density = barrier / (area * thickness)
# Diameter at which a straight wall across the cell costs as much energy as
# uniform rotation. A cell below it need not reverse as a rigid spin: with
# these parameters uniform rotation stops being the lowest reversal path
# at about 28.5 nm.
wall_diameter = 16 / np.pi * np.sqrt(exchange / k_density)
assert diameter < wall_diameter and field_in_barrier < breakdown_field
stray = [returns[n] for n in names if n.startswith('stray')]
min_example = angles[:, names.index('example')].min()

# ---------------- output ----------------
print('INPUTS (rough typical values)')
print(f'diameter: {diameter*1e9:.0f} nm')
print(f'free-layer thickness: {thickness*1e9:.1f} nm')
print(f'magnetization: {magnetization/1e6:.1f} MA/m')
print(f'anisotropy field: {b_aniso:.2f} T')
print(f'damping: {alpha:.3f}')
print(f'spin polarization: {polarization:.2f}')
print(f'time to threshold: {time_to_threshold*1e9:.1f} ns')
print(f'initial angle: {np.degrees(angle_start):.1f} deg')
print('RESULTS')
print(f'torque efficiency eta: {eta:.3f}')
print(f'total spin: {spin/hbar:.3e} hbar')
print(f'barrier energy: {barrier/e_charge:.3f} eV')
print(f'barrier / kT at {temperature:.0f} K: {delta:.1f}')
print(f'angle decay time at zero current: {1e9/decay_rate:.3f} ns')
print(f'kappa: {kappa:.3f}')
print(f'static threshold: {i_c*1e6:.2f} uA')
print(f'static threshold: {i_c/au_current:.4e} atomic units')
print(f'twice the threshold: {2*i_c*1e6:.2f} uA')
print(f'ramp rate: {i_c*1e6/(time_to_threshold*1e9):.2f} uA/ns')
print(f'minimum angle, small-angle law: '
      f'{np.degrees(angle_start*np.exp(-kappa/2)):.3f} deg')
print(f'minimum angle, integrated: {np.degrees(min_example):.3f} deg')
print('RETURN CURRENT / STATIC THRESHOLD')
print(f'start 0.01 rad: {returns["small"]:.5f}')
print(f'start 0.01 rad, ramp 4 times faster: {returns["fast"]:.5f}')
print(f'damping 0.1, field-like ratio 2: {returns["field_like"]:.5f}')
print(f'its threshold / one without field-like: '
      f'{i_c_strong/(10*i_c):.4f}')
print(f'quadratic ramp: {returns["quadratic"]:.5f}')
print(f'start 10 deg: {returns["example"]:.5f}')
print(f'start 10 deg, Dawson formula: {2-angle_shift(angle_start):.5f}')
print(f'start 40 deg: {returns["large"]:.4f}')
print(f'lower bound for 40 deg: {2*np.cos(np.radians(40)):.4f}')
print('NEGLECTED EFFECTS')
print(f'small-angle rms return ratio, layer at 300 K: {return_300:.3f}')
print(f'small-angle rms return ratio, layer at 4 K: {return_4:.3f}')
print(f'equilibrium rms angle at 300 K: '
      f'{np.degrees(np.sqrt(mean_sq_eq)):.2f} deg')
print(f'zero-point noise equivalent: {zero_point_temp:.2f} K')
print(f'spin shot noise equivalent at 2x: {shot_temp:.2f} K')
print(f'in-plane stray field: {stray_field*1e3:.0f} mT')
print(f'return ratio with it, after threshold: {min(stray):.3f} to {max(stray):.3f}')
print(f'ratio, angle-dependent efficiency: {returns["asymmetric"]:.5f}')
print(f'resistance-area product: {resistance_area*1e12:.0f} ohm um2')
print(f'heated lead length, each side: {lead_length*1e9:.0f} nm')
print(f'lead heat conductivity: {lead_conductivity:.0f} W/(m K)')
print(f'anisotropy loss: {softening_per_kelvin*100:.1f} % per K')
print(f'heating at twice threshold: {4*heat_at_threshold:.1f} K')
print(f'softening h at threshold: {soft:.4f}')
print(f'noiseless return ratio with softening: {returns["heated"]:.4f}')
print(f'voltage at twice threshold: {voltage:.3f} V')
print(f'MgO thickness: {barrier_thickness*1e9:.1f} nm')
print(f'field in MgO: {field_in_barrier/1e8:.2f} MV/cm')
print(f'rough breakdown field: {breakdown_field/1e8:.0f} MV/cm')
print(f'exchange stiffness: {exchange*1e12:.0f} pJ/m')
print(f'diameter where a wall is cheaper: {wall_diameter*1e9:.1f} nm')
print('success')
```

Running it gives:

```
INPUTS (rough typical values)
diameter: 30 nm
free-layer thickness: 1.5 nm
magnetization: 1.0 MA/m
anisotropy field: 0.50 T
damping: 0.010
spin polarization: 0.60
time to threshold: 5.0 ns
initial angle: 10.0 deg
RESULTS
torque efficiency eta: 0.441
total spin: 5.716e+04 hbar
barrier energy: 1.654 eV
barrier / kT at 300 K: 64.0
angle decay time at zero current: 1.137 ns
kappa: 4.397
static threshold: 36.51 uA
static threshold: 5.5125e-03 atomic units
twice the threshold: 73.03 uA
ramp rate: 7.30 uA/ns
minimum angle, small-angle law: 1.110 deg
minimum angle, integrated: 1.123 deg
RETURN CURRENT / STATIC THRESHOLD
start 0.01 rad: 1.99999
start 0.01 rad, ramp 4 times faster: 1.99995
damping 0.1, field-like ratio 2: 1.99999
its threshold / one without field-like: 1.2500
quadratic ramp: 2.99999
start 10 deg: 1.99587
start 10 deg, Dawson formula: 1.99590
start 40 deg: 1.9249
lower bound for 40 deg: 1.5321
NEGLECTED EFFECTS
small-angle rms return ratio, layer at 300 K: 0.657
small-angle rms return ratio, layer at 4 K: 1.794
equilibrium rms angle at 300 K: 7.23 deg
zero-point noise equivalent: 0.34 K
spin shot noise equivalent at 2x: 0.76 K
in-plane stray field: 5 mT
return ratio with it, after threshold: 1.969 to 2.002
ratio, angle-dependent efficiency: 1.99479
resistance-area product: 5 ohm um2
heated lead length, each side: 20 nm
lead heat conductivity: 20 W/(m K)
anisotropy loss: 0.2 % per K
heating at twice threshold: 26.7 K
softening h at threshold: 0.0133
noiseless return ratio with softening: 1.9656
voltage at twice threshold: 0.517 V
MgO thickness: 1.0 nm
field in MgO: 5.17 MV/cm
rough breakdown field: 10 MV/cm
exchange stiffness: 15 pJ/m
diameter where a wall is cheaper: 39.4 nm
success
```
